# Circular transfer-length resistance of a disc and a wide outer contact: test program

```python
"""Circular transfer-length resistance of a disc and a wide outer contact.

Result under test:
  R = Rs/(2 pi) ln(b/a)
      + Rk/(2 pi) [ (L/a) I0(a/L)/I1(a/L) + (L/b) K0(b/L)/K1(b/L) ]
a: disc radius; b, c: inner and outer radii of the outer metal;
Rs, Rk: sheet resistance in the gap and under the metal (ohm per square);
rho: specific contact resistivity; L = sqrt(rho/Rk): transfer length.
Lengths are in nm and rho is in ohm nm^2 unless a name says otherwise.
The independent road is a network of rings that uses no Bessel function.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import iv, kv

PI = np.pi


def contact_terms(a, b, Rk, rho, c=None):
    """Inner and outer contact resistance; c=None means infinitely wide."""
    L = np.sqrt(rho / Rk)
    x, y = a / L, b / L
    inner = Rk / (2 * PI * x) * iv(0, x) / iv(1, x)
    if c is None:
        ratio = kv(0, y) / kv(1, y)
    else:
        z = c / L
        ratio = ((kv(0, y) * iv(1, z) + iv(0, y) * kv(1, z))
                 / (kv(1, y) * iv(1, z) - iv(1, y) * kv(1, z)))
    return inner, Rk / (2 * PI * y) * ratio


def ring_network(a, b, c, Rs, Rk, rho, n=1500, Rm=None, via=0.0, factor=1.0):
    """Solve channel and metal rings with 1 V on the disc, 0 V outside.

    Rm: metal sheet resistance (None: ideal metal); the disc is then fed
    at r <= via and the outer metal at r = c.  factor multiplies the local
    interface conductance.
    """
    r = np.concatenate([np.linspace(0, a, n + 1),
                        np.linspace(a, b, n + 1)[1:],
                        np.linspace(b, c, 2 * n + 1)[1:]])
    N = len(r)
    mid, h = (r[1:] + r[:-1]) / 2, np.diff(r)
    covered = (mid < a) | (mid > b)
    g_channel = 2 * PI * mid / (np.where(covered, Rk, Rs) * h)
    area = np.zeros(N)
    area[:-1] += covered * PI * (mid**2 - r[:-1]**2)
    area[1:] += covered * PI * (r[1:]**2 - mid**2)
    k, nodes = np.arange(N - 1), np.arange(N)
    i, j = np.concatenate([k, nodes]), np.concatenate([k + 1, nodes + N])
    w = np.concatenate([g_channel, factor * area / rho])
    metal_fixed = np.ones(N, dtype=bool)
    if Rm is not None:
        i, j = np.concatenate([i, k + N]), np.concatenate([j, k + 1 + N])
        w = np.concatenate([w, covered * 2 * PI * mid / (Rm * h)])
        metal_fixed = (r <= via + 1e-9) | ((r > a) & (r < b))
        metal_fixed[-1] = True
    lap = coo_matrix((np.concatenate([-w, -w, w, w]),
                      (np.concatenate([i, j, i, j]),
                       np.concatenate([j, i, i, j]))),
                     shape=(2 * N, 2 * N)).tocsr()
    fixed_mask = np.concatenate([np.zeros(N, dtype=bool), metal_fixed])
    fixed, free = np.flatnonzero(fixed_mask), np.flatnonzero(~fixed_mask)
    v = np.zeros(2 * N)
    source = N + np.flatnonzero(metal_fixed & (r <= a))
    v[source] = 1.0
    rhs = -(lap[free][:, fixed] @ v[fixed])
    v[free] = spsolve(lap[free][:, free].tocsc(), rhs)
    current = (lap @ v)[source].sum()
    phi = v[:N]
    return {"R": 1 / current, "r": r, "phi": phi, "mid": mid,
            "inner": (1 - phi[n]) / current, "outer": phi[2 * n] / current,
            "share": g_channel * (phi[:-1] - phi[1:]) / current}


def ballistic_conductance(density, temperature, mass, valleys):
    """Landauer conductance per width (S/m) of a parabolic 2D band."""
    kT = const.k * temperature
    dos = valleys * mass / (PI * const.hbar**2)
    eta = np.log(np.expm1(density / (dos * kT)))
    integral = quad(lambda e: np.sqrt(e) / (4 * np.cosh((e - eta) / 2)**2),
                    max(0.0, eta - 40), max(0.0, eta) + 40, limit=300)[0]
    modes = valleys * np.sqrt(2 * mass * kT) / (PI * const.hbar) * integral
    return 2 * const.e**2 / const.h * modes


# Example: rough typical values for a contacted monolayer MoS2 channel
a, b, c = 1000.0, 1500.0, 5000.0
Rs = Rk = 2.0e4
rho_cm2 = 1.0e-5
rho = rho_cm2 * 1e14
bias, temperature = 0.010, 300.0
density_cm2, mass_ratio, valleys = 1.0e13, 0.5, 2
oxide_nm, eps_oxide, kappa_oxide = 90.0, 3.9, 1.4
Rm, via = 0.5, 300.0

L = np.sqrt(rho / Rk)
x, y = a / L, b / L
R_gap = Rs / (2 * PI) * np.log(b / a)
R_in, R_out = contact_terms(a, b, Rk, rho)
R_total = R_gap + R_in + R_out

# Ring network against the wide-contact result, term by term
net = ring_network(a, b, c, Rs, Rk, rho)
coarse = ring_network(a, b, c, Rs, Rk, rho, n=750)
assert abs(net["R"] / R_total - 1) < 2e-5
assert abs(net["inner"] / R_in - 1) < 2e-5
assert abs(net["outer"] / R_out - 1) < 2e-5
assert abs(coarse["R"] / net["R"] - 1) < 5e-5

# Small disc and unequal sheet resistances, with wide and narrow outer metal
for c_case, c_formula in ((5000.0, None), (900.0, 900.0)):
    case = ring_network(100.0, 400.0, c_case, 2e4, 8e3, 1e9)
    inner, outer = contact_terms(100.0, 400.0, 8e3, 1e9, c_formula)
    gap = 2e4 / (2 * PI) * np.log(4.0)
    assert abs(case["R"] / (gap + inner + outer) - 1) < 2e-5
    assert abs(case["inner"] / inner - 1) < 2e-5
    assert abs(case["outer"] / outer - 1) < 2e-5


# Channel current under both contacts
def share_inner(r):
    return r * iv(1, r / L) / (a * iv(1, x))


def share_outer(r):
    return r * kv(1, r / L) / (b * kv(1, y))


m = net["mid"]
assert np.max(np.abs(net["share"] - share_inner(m))[m < a]) < 1e-4
assert np.max(np.abs(net["share"] - share_outer(m))[m > b]) < 1e-4


# Large-radius expansions: the remainder must fall as the inverse cube
def remainder(kind, t):
    t = mp.mpf(t)
    if kind == "I":
        return mp.besseli(0, t) / mp.besseli(1, t) - (
            1 + 1 / (2 * t) + 3 / (8 * t**2))
    return mp.besselk(0, t) / mp.besselk(1, t) - (
        1 - 1 / (2 * t) + 3 / (8 * t**2))


for kind in ("I", "K"):
    assert 7 < remainder(kind, 40) / remainder(kind, 80) < 9

# Small-radius limits, in units of Rk/(2 pi)
t = 0.02
assert abs(iv(0, t) / (t * iv(1, t)) - 2 / t**2 - 0.25) < 1e-4
t = 0.01
assert abs(kv(0, t) / (t * kv(1, t)) - np.log(2 / t) + np.euler_gamma) < 3e-3

# Exponential approach to an infinitely wide outer contact
yy, zz = mp.mpf(200), mp.mpf(203)
Iy0, Iy1, Iz1 = mp.besseli(0, yy), mp.besseli(1, yy), mp.besseli(1, zz)
Ky0, Ky1, Kz1 = mp.besselk(0, yy), mp.besselk(1, yy), mp.besselk(1, zz)
finite = (Ky0 * Iz1 + Iy0 * Kz1) / (Ky1 * Iz1 - Iy1 * Kz1)
excess = finite / (Ky0 / Ky1) - 1
assert abs(excess / (2 * mp.exp(-2 * (zz - yy))) - 1) < 0.01

# Straight-edge approximation and the contact resistivity it would infer
R_straight = R_gap + Rk * L / (2 * PI) * (1 / a + 1 / b)
R_second = R_straight + Rk * L**2 / (4 * PI) * (1 / a**2 - 1 / b**2)
assert abs(R_second - R_total) < abs(R_straight - R_total)
L_straight = (R_total - R_gap) * 2 * PI / Rk / (1 / a + 1 / b)
rho_straight = Rk * L_straight**2 * 1e-14
rho_back = brentq(lambda q: R_gap + sum(contact_terms(a, b, Rk, q))
                  - net["R"], 0.2 * rho, 5 * rho) * 1e-14
assert abs(rho_back / rho_cm2 - 1) < 1e-4

# Neglected effect: different sheet resistance under the metal
R_half = R_gap + sum(contact_terms(a, b, Rk / 2, rho))
R_double = R_gap + sum(contact_terms(a, b, Rk * 2, rho))

# Neglected effect: exponential interface law, both bias polarities
thermal_voltage = const.k * temperature / const.e
nonlinear = {}
for polarity in (1, -1):
    factor, old = 1.0, 0.0
    for _ in range(20):
        sol = ring_network(a, b, c, Rs, Rk, rho, n=750, factor=factor)
        change = abs(sol["R"] / coarse["R"] - old)
        old = sol["R"] / coarse["R"]
        drop = np.where(sol["r"] <= a, 1 - sol["phi"], -sol["phi"])
        arg = polarity * drop * bias / thermal_voltage
        safe = np.where(np.abs(arg) < 1e-14, 1.0, arg)
        factor = np.where(np.abs(arg) < 1e-14, 1.0, np.expm1(safe) / safe)
    assert change < 1e-8
    nonlinear[polarity] = 100 * (old - 1)

# Neglected effect: resistive metal, below the full-current estimate
R_metal = ring_network(a, b, c, Rs, Rk, rho, Rm=Rm, via=via)["R"] - net["R"]
metal_bound = Rm / (2 * PI) * (np.log(a / via) + np.log(c / b))
assert 0 < R_metal < metal_bound

# Neglected effects: finite width, ballistic injection, gating and heating
width_excess = 2 * np.exp(-2 * (c - b) / L)
density, mass = density_cm2 * 1e4, mass_ratio * const.m_e
G_ball = ballistic_conductance(density, temperature, mass, valleys)
G_cold = 2 * const.e**2 / const.h * np.sqrt(2 * valleys * density / PI)
assert abs(ballistic_conductance(density, 1.0, mass, valleys) / G_cold
           - 1) < 1e-3
mean_free_path = 1e9 / (G_ball * Rs)
R_ball_disc = 1 / (G_ball * 2 * PI * a * 1e-9)
fermi_T = density * PI * const.hbar**2 / (valleys * mass * const.k)
mobility = 1e4 / (const.e * density * Rs)
gate_change = (eps_oxide * const.epsilon_0 / (oxide_nm * 1e-9) * bias
               / (const.e * density))
power = bias**2 / R_total
heating = power * oxide_nm * 1e-9 / (kappa_oxide * PI * (b * 1e-9)**2)

print(f"disc radius a = {a:.0f} nm")
print(f"outer contact inner edge b = {b:.0f} nm")
print(f"outer contact outer edge c = {c:.0f} nm")
print(f"sheet resistance Rs = Rk = {Rs:.0f} ohm per square")
print(f"contact resistivity = {rho_cm2:.2e} ohm cm2")
print(f"transfer length L = {L:.2f} nm")
print(f"a/L = {x:.4f}, b/L = {y:.4f} (no unit)")
print(f"I0(a/L) = {iv(0, x):.4f}, I1(a/L) = {iv(1, x):.4f} (no unit)")
print(f"K0(b/L) = {kv(0, y):.4e}, K1(b/L) = {kv(1, y):.4e} (no unit)")
print(f"I0/I1 = {iv(0, x)/iv(1, x):.5f} (no unit)")
print(f"K0/K1 = {kv(0, y)/kv(1, y):.5f} (no unit)")
print(f"ln(b/a) = {np.log(b/a):.5f} (no unit)")
print(f"Rs/(2 pi) = {Rs/(2*PI):.2f} ohm")
print(f"gap resistance = {R_gap:.2f} ohm")
print(f"inner contact resistance = {R_in:.2f} ohm")
print(f"outer contact resistance = {R_out:.2f} ohm")
print(f"total resistance = {R_total:.2f} ohm")
print(f"both contacts, share of total = {100*(R_in+R_out)/R_total:.2f} %")
print(f"ring network total = {net['R']:.2f} ohm")
print(f"network minus formula = {1e6*(net['R']/R_total-1):.2f} ppm")
print(f"network shift on halving rings = "
      f"{1e6*(coarse['R']/net['R']-1):.2f} ppm")
print(f"current within L of disc edge = {100*(1-share_inner(a-L)):.2f} %")
print(f"current within L of outer edge b = {100*(1-share_outer(b+L)):.2f} %")
print(f"straight-edge total = {R_straight:.2f} ohm")
print(f"total with first curvature term = {R_second:.2f} ohm")
print(f"straight-edge inferred L = {L_straight:.2f} nm")
print(f"straight-edge inferred resistivity = {rho_straight:.3e} ohm cm2")
print(f"error of that resistivity = {100*(rho_straight/rho_cm2-1):.2f} %")
print(f"total if Rk is halved = {R_half:.2f} ohm")
print(f"change if Rk is halved = {100*(R_half/R_total-1):.2f} %")
print(f"total if Rk is doubled = {R_double:.2f} ohm")
print(f"change if Rk is doubled = {100*(R_double/R_total-1):.2f} %")
print(f"test bias = {1e3*bias:.1f} mV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal voltage = {1e3*thermal_voltage:.2f} mV")
print(f"inner contact edge drop = {1e3*bias*R_in/R_total:.3f} mV")
print(f"exponential law, disc forward: R change = {nonlinear[1]:.3f} %")
print(f"exponential law, disc reverse: R change = {nonlinear[-1]:.3f} %")
print(f"metal sheet resistance = {Rm:.2f} ohm per square")
print(f"via radius = {via:.0f} nm")
print(f"resistance added by metal = {R_metal:.4f} ohm")
print(f"full-current metal estimate = {metal_bound:.4f} ohm")
print(f"finite-width relative excess of outer term = {width_excess:.2e}")
print(f"carrier density = {density_cm2:.1e} cm-2")
print(f"mass = {mass_ratio:.2f} electron masses, valleys = {valleys}")
print(f"implied mobility = {mobility:.2f} cm2/Vs")
print(f"Fermi temperature = {fermi_T:.1f} K")
print(f"backscattering mean free path = {mean_free_path:.3f} nm")
print(f"mean free path / L = {100*mean_free_path/L:.3f} %")
print(f"ballistic resistance at disc edge = {R_ball_disc:.3f} ohm")
print(f"oxide thickness = {oxide_nm:.0f} nm")
print(f"oxide relative permittivity = {eps_oxide:.1f} (no unit)")
print(f"oxide thermal conductivity = {kappa_oxide:.1f} W/(m K)")
print(f"largest density change by gate behind oxide = {100*gate_change:.4f} %")
print(f"dissipated power = {1e9*power:.2f} nW")
print(f"estimated mean heating, oxide only = {1e3*heating:.3f} mK")
print("checks complete")
```

It prints:

```
disc radius a = 1000 nm
outer contact inner edge b = 1500 nm
outer contact outer edge c = 5000 nm
sheet resistance Rs = Rk = 20000 ohm per square
contact resistivity = 1.00e-05 ohm cm2
transfer length L = 223.61 nm
a/L = 4.4721, b/L = 6.7082 (no unit)
I0(a/L) = 17.0578, I1(a/L) = 15.0024 (no unit)
K0(b/L) = 5.8057e-04, K1(b/L) = 6.2243e-04 (no unit)
I0/I1 = 1.13700 (no unit)
K0/K1 = 0.93275 (no unit)
ln(b/a) = 0.40547 (no unit)
Rs/(2 pi) = 3183.10 ohm
gap resistance = 1290.64 ohm
inner contact resistance = 809.27 ohm
outer contact resistance = 442.60 ohm
total resistance = 2542.51 ohm
both contacts, share of total = 49.24 %
ring network total = 2542.51 ohm
network minus formula = -0.95 ppm
network shift on halving rings = -2.86 ppm
current within L of disc edge = 68.68 %
current within L of outer edge b = 60.82 %
straight-edge total = 2476.91 ohm
total with first curvature term = 2521.12 ohm
straight-edge inferred L = 235.97 nm
straight-edge inferred resistivity = 1.114e-05 ohm cm2
error of that resistivity = 11.37 %
total if Rk is halved = 2208.25 ohm
change if Rk is halved = -13.15 %
total if Rk is doubled = 3026.40 ohm
change if Rk is doubled = 19.03 %
test bias = 10.0 mV
temperature = 300 K
thermal voltage = 25.85 mV
inner contact edge drop = 3.183 mV
exponential law, disc forward: R change = -0.584 %
exponential law, disc reverse: R change = 0.627 %
metal sheet resistance = 0.50 ohm per square
via radius = 300 nm
resistance added by metal = 0.1473 ohm
full-current metal estimate = 0.1916 ohm
finite-width relative excess of outer term = 5.08e-14
carrier density = 1.0e+13 cm-2
mass = 0.50 electron masses, valleys = 2
implied mobility = 31.21 cm2/Vs
Fermi temperature = 277.8 K
backscattering mean free path = 2.536 nm
mean free path / L = 1.134 %
ballistic resistance at disc edge = 8.071 ohm
oxide thickness = 90 nm
oxide relative permittivity = 3.9 (no unit)
oxide thermal conductivity = 1.4 W/(m K)
largest density change by gate behind oxide = 0.0239 %
dissipated power = 39.33 nW
estimated mean heating, oxide only = 0.358 mK
checks complete
```
